# Why mobile band tails keep the subthreshold swing finite on cooling: a program that tests the result

```python
"""
Result under test: a 2D channel with density of states g0 (E > 0) and
g0*exp(E/W) (E < 0), all states equally mobile, ideal gate, has a
subthreshold swing that tends to W*ln(10)/q on cooling, not to zero.
Symbols: E energy from the band edge, mu Fermi level from the edge,
kT thermal energy, W tail energy (all in meV), swing in mV per decade.
Reduced densities are n/g0 in meV. Definitions are evaluated by
Gauss-Legendre quadrature and finite differences, then compared with
the closed formulas.
"""
import numpy as np
from scipy import constants as const
from scipy.special import expit

LN10 = np.log(10.0)
K_B = const.k / const.e * 1e3            # meV per kelvin
NODES, WEIGHTS = np.polynomial.legendre.leggauss(12)


def integrate(func, low, high, panel):
    """Composite Gauss-Legendre quadrature with panels no wider than panel."""
    count = max(1, int(np.ceil((high - low) / panel)))
    edges = np.linspace(low, high, count + 1)
    half = 0.5 * (edges[1] - edges[0])
    centres = 0.5 * (edges[1:] + edges[:-1])
    points = (centres[:, None] + half * NODES[None, :]).ravel()
    values = np.asarray(func(points)).reshape(count, -1)
    return half * float(np.sum(values @ WEIGHTS))


def tail_dos(energy, W):
    return np.exp(np.minimum(energy, 0.0) / W)


def carriers(mu, kT, W, weight=None, low=None):
    """Integral of weight(E)*f(E) from the definition, split at the edge."""
    if weight is None:
        weight = lambda e: tail_dos(e, W)
    if low is None:
        low = mu - 45.0 * W
    func = lambda e: weight(e) * expit((mu - e) / kT)
    panel = min(kT, W)
    total = integrate(func, 0.0, 45.0 * kT, panel)
    if low < 0.0:
        total += integrate(func, low, 0.0, panel)
    return total


def swing_numeric(current, mu, step):
    """Swing in mV/decade for an ideal gate, by central difference."""
    return LN10 * 2 * step / (np.log(current(mu + step))
                              - np.log(current(mu - step)))


def closed_density_and_slope(mu, kT, W):
    a = kT / W
    j = np.arange(1, 401)
    sign = np.where(j % 2 == 1, 1.0, -1.0)
    powers = np.exp(j * mu / kT)
    main = np.exp(mu / W) * np.pi * a / np.sin(np.pi * a)
    density = W * main - kT * np.sum(sign * powers * a / (j * (j - a)))
    slope = main - np.sum(sign * powers * a / (j - a))
    return density, slope


def closed_swing(mu, kT, W):
    density, slope = closed_density_and_slope(mu, kT, W)
    return LN10 * density / slope


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * abs(y)


# ---- closed density and swing against the definition, W = 1 ----
for a in (0.15, 0.6, 0.93, 1.4, 2.5):
    for mu in (-1.0, -5.0, -12.0):
        numeric = carriers(mu, a, 1.0)
        assert close(closed_density_and_slope(mu, a, 1.0)[0], numeric, 1e-9)
        fd = swing_numeric(lambda u: carriers(u, a, 1.0), mu,
                           0.01 * min(a, 1.0))
        assert close(closed_swing(mu, a, 1.0), fd, 1e-4)

# ---- conductivity integral equals the density for equal mobility ----
for a in (0.3, 1.7):
    mu = -6.0
    states_below = lambda e: np.where(e < 0, np.exp(np.minimum(e, 0)), 1 + e)
    kubo = lambda e: (states_below(e) * expit((mu - e) / a)
                      * expit((e - mu) / a) / a)
    panel = min(a, 1.0)
    sigma = (integrate(kubo, mu - 45.0, 0.0, panel)
             + integrate(kubo, 0.0, 50 * a, panel))
    assert close(sigma, carriers(mu, a, 1.0), 1e-9)

# ---- leading thermal correction on the cold side ----
a, mu = 0.6, -10.0
excess = swing_numeric(lambda u: carriers(u, a, 1.0), mu, 0.006) / LN10 - 1
leading = np.sin(np.pi * a) / np.pi * np.exp(mu * (1 / a - 1))
assert close(excess, leading, 1e-2)

# ---- warm side: thermal slope and prefactor ----
a, mu = 2.5, -60.0
assert close(carriers(mu, a, 1.0), a**2 / (a - 1) * np.exp(mu / a), 1e-6)
assert close(swing_numeric(lambda u: carriers(u, a, 1.0), mu, 0.01),
             a * LN10, 1e-5)

# ---- crossover temperature, where kT = W ----
mu = -8.0
assert close(carriers(mu, 1.0, 1.0), np.exp(mu) * (1 - mu), 1e-3)
cross_factor = swing_numeric(lambda u: carriers(u, 1.0, 1.0), mu, 0.01) / LN10
assert close(cross_factor, 1 + 1 / 8.0, 1e-3)

# ---- worked example: rough monolayer MoS2 regime ----
W = 5.0                    # meV
mass_ratio, valleys = 0.5, 2
mobility = 50.0            # cm2/Vs
length_um, width_um = 1.0, 10.0
eot_nm, eps_oxide = 1.0, 3.9
mu0 = -40.0                # meV
mu_deep = -400.0           # meV
T_cold = 4.0               # K
kT = K_B * T_cold
g0 = (2 * valleys * mass_ratio * const.m_e / (2 * np.pi * const.hbar**2)
      * const.e * 1e-3 * 1e-4)            # states per meV per cm2
limit = W * LN10

print("INPUTS (rough, MoS2-like regime)")
print(f"tail energy W = {W:.1f} meV")
print(f"mass = {mass_ratio:.1f} m_e, valleys = {valleys}, spin factor 2")
print(f"mobility = {mobility:.0f} cm2/Vs")
print(f"channel length = {length_um:.0f} um, width = {width_um:.0f} um")
print(f"oxide-equivalent thickness = {eot_nm:.1f} nm, "
      f"permittivity = {eps_oxide:.1f}")
print(f"Fermi level from edge = {mu0:.0f} meV (deep: {mu_deep:.0f} meV)")
print("RESULTS")
print(f"band density of states g0 = {g0 * 1e3:.3e} /(eV cm2)")
print(f"saturation swing W ln10/q = {limit:.3f} mV/dec")
print(f"crossover temperature W/k = {W / K_B:.2f} K")
print(f"swing/(W ln10/q) at kT = W, mu = -8W: {cross_factor:.4f}")
print("T (K) | kT ln10/q | swing at mu | swing deep  (mV/dec)")
for T in (300.0, 150.0, 77.0, 40.0, 20.0, 10.0, 4.0, 1.0):
    thermal = K_B * T
    step = 0.01 * min(thermal, W)
    row = []
    for mu in (mu0, mu_deep):
        value = swing_numeric(lambda u: carriers(u, thermal, W), mu, step)
        assert close(value, closed_swing(mu, thermal, W), 1e-4)
        row.append(value)
    assert close(row[1], LN10 * max(W, thermal), 1e-3)
    print(f"{T:5.0f} | {thermal * LN10:7.3f} | {row[0]:7.3f} | {row[1]:7.3f}")
assert close(row[0], limit, 1e-5)

a40 = K_B * 40.0 / W
corr40 = np.sin(np.pi * a40) / np.pi * np.exp(mu0 / W * (1 / a40 - 1))
print(f"leading relative correction at 40 K = {corr40:.5f}")
a_cold = kT / W
thermal_factor = np.pi * a_cold / np.sin(np.pi * a_cold)
print(f"a = kT/W at {T_cold:.0f} K = {a_cold:.5f}, "
      f"pi a/sin(pi a) = {thermal_factor:.5f}")
density0 = g0 * carriers(mu0, kT, W)
print(f"density at mu, {T_cold:.0f} K = {density0:.3e} /cm2")


# ---- drain current by integration over the quasi-Fermi level ----
def drain_current(mu, drain_mV):
    func = lambda levels: np.array([carriers(u, kT, W) for u in levels])
    area = integrate(func, mu - drain_mV, mu, W)      # meV^2
    return (width_um / length_um * mobility * const.e * g0
            * area * 1e-3)                            # ampere


for drain_mV in (2.0, 50.0):
    current = drain_current(mu0, drain_mV)
    formula = (width_um / length_um * mobility * const.e * g0 * W**2 * 1e-3
               * thermal_factor * np.exp(mu0 / W)
               * (1 - np.exp(-drain_mV / W)))
    assert close(current, formula, 1e-7)
    s_drain = swing_numeric(lambda u: drain_current(u, drain_mV), mu0, 0.05)
    assert close(s_drain, limit, 1e-5)
    print(f"V_D = {drain_mV:.0f} mV: current = {current * 1e12:.1f} pA, "
          f"swing = {s_drain:.3f} mV/dec")

print(f"LIMITS OF THE MODEL (at {T_cold:.0f} K)")
step = 0.01 * kT
# Trapped tail: only states above the band edge carry current.
# The swing is for an ideal gate. At mu0 the band current is far too small
# to measure. Near the edge, where it becomes measurable, the trapped charge
# loads the 1 nm gate strongly and raises the swing.
s_trapped = swing_numeric(
    lambda u: carriers(u, kT, W, low=0.0), mu0, step)
assert close(s_trapped, kT * LN10, 1e-5)
print(f"trapped tail, ideal gate: swing = {s_trapped:.3f} mV/dec")
# Mobility edge inside the tail, above the Fermi level.
mobility_edge = -20.0
s_edge = swing_numeric(
    lambda u: carriers(u, kT, W, low=mobility_edge), mu0, step)
assert close(s_edge, kT * LN10, 1e-4)
print(f"mobility edge at {mobility_edge:.0f} meV: "
      f"swing = {s_edge:.3f} mV/dec")
# Mobility that falls tenfold over a given depth into the tail.
decade_depth = 50.0
W_m = decade_depth / LN10
s_falling = swing_numeric(
    lambda u: carriers(u, kT, W, weight=lambda e: tail_dos(e, W)
                       * tail_dos(e, W_m)), mu0, step)
assert close(s_falling, LN10 / (1 / W + 1 / W_m), 1e-5)
print(f"mobility down 10x per {decade_depth:.0f} meV: W_m = {W_m:.2f} meV, "
      f"swing = {s_falling:.3f} mV/dec")
# Spin splitting: half the states start higher, with the same tail.
splitting = 3.0
split_dos = lambda e: 0.5 * (tail_dos(e, W) + tail_dos(e - splitting, W))
split_n = lambda u: carriers(u, kT, W, weight=split_dos)
s_split = swing_numeric(split_n, mu0, step)
split_ratio = split_n(mu0) / carriers(mu0, kT, W)
assert close(s_split, limit, 1e-5)
assert close(split_ratio, 0.5 * (1 + np.exp(-splitting / W)), 1e-6)
print(f"spin splitting {splitting:.0f} meV: density x {split_ratio:.3f}, "
      f"swing = {s_split:.3f} mV/dec")

# Gate loading by the charge of the tail.
C_ox = eps_oxide * const.epsilon_0 / (eot_nm * 1e-9)     # F/m2
print(f"oxide capacitance = {C_ox * 100:.2f} uF/cm2")
print(f"band quantum capacitance q^2 g0 = "
      f"{const.e * g0 * 1e3 * 1e6:.1f} uF/cm2")


def gate_mV(mu):
    return mu + const.e * g0 * 1e4 * carriers(mu, kT, W) / C_ox * 1e3


mu_top = mu0 + limit       # one decade of density higher
for mu in (mu0, mu_top):
    log_change = np.log10(carriers(mu + step, kT, W)
                          / carriers(mu - step, kT, W))
    s_loaded = (gate_mV(mu + step) - gate_mV(mu - step)) / log_change
    slope = closed_density_and_slope(mu, kT, W)[1]       # dn/dmu over g0
    loading = const.e * g0 * 1e7 * slope / C_ox
    assert close(s_loaded, limit * (1 + loading), 1e-5)
    print(f"gate loading at mu = {mu:.2f} meV: {100 * loading:.2f} %, "
          f"swing = {s_loaded:.3f} mV/dec")

# Source-drain tunnelling through a rectangular barrier of height |mu|.
kappa = np.sqrt(2 * mass_ratio * const.m_e * abs(mu0) * 1e-3
                * const.e) / const.hbar * 1e-9           # 1/nm
print(f"tunnelling exponent 2 kappa L = {2 * kappa * length_um * 1e3:.0f}, "
      f"tail exponent |mu|/W = {abs(mu0) / W:.0f}")
print(f"length where the exponents match = {abs(mu0) / W / (2 * kappa):.2f} nm")

# Finite number of tail levels in one device; levels come in Kramers pairs.
# The pairs are taken as independent, which also needs disorder that mixes
# the two valleys. Without mixing, about half as many are independent and
# the spread is about 10 %.
area_cm2 = length_um * width_um * 1e-8
electrons = density0 * area_cm2
pairs_low = g0 * W * np.exp(mu0 / W) * area_cm2 / 2
pairs_top = g0 * W * np.exp(mu_top / W) * area_cm2 / 2
spread = np.sqrt(1 / pairs_low - 1 / pairs_top) / LN10
rng = np.random.default_rng(7)
low_counts = rng.poisson(pairs_low, 40000)
top_counts = low_counts + rng.poisson(pairs_top - pairs_low, 40000)
assert low_counts.min() > 0
sampled = np.std(np.log10(top_counts / low_counts))
# The spread formula is first order in 1/count, hence the 5 % tolerance.
assert close(sampled, spread, 0.05)
print(f"mean electrons in the channel at mu = {electrons:.1f}")
print(f"device-to-device spread of decades per {limit:.1f} mV: "
      f"{100 * spread:.1f} % (sampled {100 * sampled:.1f} %)")

print("no test failed")
```

Printed output:

```
INPUTS (rough, MoS2-like regime)
tail energy W = 5.0 meV
mass = 0.5 m_e, valleys = 2, spin factor 2
mobility = 50 cm2/Vs
channel length = 1 um, width = 10 um
oxide-equivalent thickness = 1.0 nm, permittivity = 3.9
Fermi level from edge = -40 meV (deep: -400 meV)
RESULTS
band density of states g0 = 4.177e+14 /(eV cm2)
saturation swing W ln10/q = 11.513 mV/dec
crossover temperature W/k = 58.02 K
swing/(W ln10/q) at kT = W, mu = -8W: 1.1250
T (K) | kT ln10/q | swing at mu | swing deep  (mV/dec)
  300 |  59.526 |  67.003 |  59.526
  150 |  29.763 |  31.175 |  29.763
   77 |  15.278 |  16.022 |  15.278
   40 |   7.937 |  11.597 |  11.513
   20 |   3.968 |  11.513 |  11.513
   10 |   1.984 |  11.513 |  11.513
    4 |   0.794 |  11.513 |  11.513
    1 |   0.198 |  11.513 |  11.513
leading relative correction at 40 K = 0.00717
a = kT/W at 4 K = 0.06894, pi a/sin(pi a) = 1.00786
density at mu, 4 K = 7.062e+08 /cm2
V_D = 2 mV: current = 93.3 pA, swing = 11.513 mV/dec
V_D = 50 mV: current = 282.8 pA, swing = 11.513 mV/dec
LIMITS OF THE MODEL (at 4 K)
trapped tail, ideal gate: swing = 0.794 mV/dec
mobility edge at -20 meV: swing = 0.794 mV/dec
mobility down 10x per 50 meV: W_m = 21.71 meV, swing = 9.358 mV/dec
spin splitting 3 meV: density x 0.774, swing = 11.513 mV/dec
oxide capacitance = 3.45 uF/cm2
band quantum capacitance q^2 g0 = 66.9 uF/cm2
gate loading at mu = -40.00 meV: 0.66 %, swing = 11.588 mV/dec
gate loading at mu = -28.49 meV: 6.55 %, swing = 12.267 mV/dec
tunnelling exponent 2 kappa L = 1449, tail exponent |mu|/W = 8
length where the exponents match = 5.52 nm
mean electrons in the channel at mu = 70.6
device-to-device spread of decades per 11.5 mV: 7.0 % (sampled 7.1 %)
no test failed
```
